# The isolated Ginzburg–Landau vortex from its axis to its tail

## Premises and notation

Take an infinite, isotropic superconductor with one complex order parameter $\psi$, close enough to its transition temperature for Ginzburg–Landau theory to apply. In SI units the free-energy density is

$$\mathcal F=\alpha|\psi|^2+\frac{\beta}{2}|\psi|^4+\frac{\hbar^2}{2m^*}\left|\left(\nabla+\frac{2\pi i}{\Phi_0}\mathbf A\right)\psi\right|^2+\frac{B^2}{2\mu_0},$$

where $\alpha<0$, $\beta>0$, $m^*$ is the pair mass, $\Phi_0$ is the superconducting flux quantum and $\mathbf B=\nabla\times\mathbf A$. The uniform state has $|\psi|^2=\psi_0^2=|\alpha|/\beta$. The coherence length, the penetration depth and their ratio are defined by

$$\xi^2=\frac{\hbar^2}{2m^*|\alpha|},\qquad \lambda^2=\frac{m^*\Phi_0^2}{4\pi^2\hbar^2\mu_0\psi_0^2},\qquad \kappa=\frac{\lambda}{\xi}.$$

A straight vortex along $z$ has $\psi=\psi_0f(r)e^{-in\theta}$ and an azimuthal vector potential $A(r)$ with $A(0)=0$. The winding number $n$ is a positive integer, and the sign of the phase makes the flux point along $+z$. With $\rho=r/\lambda$, and a prime for the derivative with respect to the argument, define

$$Q=\frac{n}{\rho}-\frac{2\pi\lambda A}{\Phi_0},\qquad b=\frac{2\pi\lambda^2B}{\Phi_0}=-\frac{(\rho Q)'}{\rho},\qquad g=1-f.$$

Thus $Q$ measures the superfluid velocity, $b$ the field and $g$ the deficit of the amplitude. We take as given a solution with a finite field on the axis, with $0<f<1$ for $\rho>0$, and with $Q$ and $g$ decaying exponentially at rates to be found. The sign $\simeq$ means that the ratio of the two sides tends to one in the stated limit.

The modified Bessel functions $I_j$ and $K_j$ solve $y''+y'/z-(1+j^2/z^2)y=0$ and obey

$$K_0'=-K_1,\qquad (zK_1)'=-zK_0,\qquad z\,(I_jK_j'-I_j'K_j)=-1.$$

For small $z$, $K_1\simeq1/z$ and $I_1\simeq z/2$. For large $z$,

$$K_j\simeq\sqrt{\frac{\pi}{2z}}\,e^{-z},\qquad I_j\simeq\frac{e^{z}}{\sqrt{2\pi z}}.$$

## Problem 1. The radial equations

Find the equations for $f$ and $Q$, and the flux of the vortex.

**Solution.** Subtract the energy of the uniform state and integrate over the plane. The energy per unit length is

$$E=\frac{\Phi_0^2}{4\pi\mu_0\lambda^2}\int_0^\infty\left[f'^2+Q^2f^2+\frac{\kappa^2}{2}(1-f^2)^2+b^2\right]\rho\,d\rho.$$

> **Predict.** The amplitude and the flow are coupled through $Q^2f^2$. Which power of $Q$ will act on $f$, and which power will appear in the equation for $Q$ itself?

Varying $f$ and integrating the gradient term by parts gives

$$f''+\frac{f'}{\rho}-Q^2f+\kappa^2f(1-f^2)=0.\tag{1}$$

Varying $Q$, with $\delta b=-(\rho\,\delta Q)'/\rho$, gives $b'=-f^2Q$, that is

$$Q''+\frac{Q'}{\rho}-\frac{Q}{\rho^2}=f^2Q.\tag{2}$$

The flow acts on the amplitude through its square, whereas equation (2) is linear in $Q$.

The flux inside radius $r$ is $2\pi rA=\Phi_0(n-\rho Q)$. Since $\rho Q$ vanishes at infinity, the total flux is $n\Phi_0$.

## Problem 2. The core

Find the first two terms of $f$ near the axis, and the first variation of the field there.

**Solution.** Let $b_0$ be the value of $b$ on the axis. Integrating $(\rho Q)'=-\rho b$ from $\rho Q=n$ at the origin gives

$$Q=\frac n\rho-\frac{b_0\rho}{2}+\dots,\qquad Q^2=\frac{n^2}{\rho^2}-nb_0+\dots$$

> **Predict.** Which terms of (1) are the most singular as $\rho\to0$? Can the leading power of $f$ depend on $\kappa$?

The two derivative terms and $n^2f/\rho^2$ each lower a power of $\rho$ by two, and none of them contains $\kappa$. Acting on $\rho^s$ they give $(s^2-n^2)\rho^{s-2}$, so $s=\pm n$. Because $f$ is bounded, $s=n$.

Now put $f=a\rho^n(1+a_2\rho^2+\dots)$. The cubic term starts at order $\rho^{3n}$ and does not contribute at order $\rho^n$, where (1) requires

$$\left[(n+2)^2-n^2\right]a_2+nb_0+\kappa^2=0.$$

Hence

$$f=a\rho^n\left[1-\frac{\kappa^2+nb_0}{4(n+1)}\,\rho^2+\dots\right].\tag{3}$$

The amplitude is proportional to $r^n$ for every $\kappa$. The local expansion leaves $a$ and $b_0$ free; they are set by the conditions at infinity. Finally $b'=-f^2Q\simeq-na^2\rho^{2n-1}$ integrates to $b=b_0-\tfrac12a^2\rho^{2n}+\dots$, so the field falls away from the axis more flatly for a larger winding.

## Problem 3. The tail of the flow

Find $Q$ and $b$ at large $\rho$, and show that their common amplitude cannot vanish.

**Solution.** Rewrite (2) as

$$Q''+\frac{Q'}{\rho}-\frac{Q}{\rho^2}-Q=-(1-f^2)\,Q.$$

> **Predict.** If $1-f^2$ decays very slowly, though still exponentially, can it impose its own decay rate on $Q$?

It cannot, because it multiplies $Q$. The right side changes the coefficient of $Q$ by an amount that is integrable at infinity. By Levinson's theorem on such perturbations, the decaying solution approaches a multiple of the decaying solution of the left side. With $(\rho K_1)'=-\rho K_0$,

$$Q\simeq qK_1(\rho),\qquad b\simeq qK_0(\rho).\tag{4}$$

The field therefore decays over the length $\lambda$ for every $\kappa$.

To find the sign of $q$, note first that $Q\ge0$. Otherwise $Q$, which is positive near the axis and vanishes at infinity, would have a negative minimum. There $Q'=0$ and $Q''\ge0$, while (2) would give $Q''=(\rho^{-2}+f^2)Q<0$.

Next multiply the rewritten equation by $\rho I_1(\rho)$. Its left side becomes the derivative of $\rho(I_1Q'-I_1'Q)$, a quantity that equals $-n$ at the origin and $-q$ at infinity. Integration gives

$$q=n+\int_0^\infty(1-f^2)\,Q\,I_1(\rho)\,\rho\,d\rho.$$

The integrand is nonnegative, so $q\ge n$.

## Problem 4. The window between the two lengths

For $\kappa\gg1$ at fixed $n$, find $f$ in the range $\xi\ll r\ll\lambda$.

**Solution.** Divide (1) by $\kappa^2$ and let $\kappa\to\infty$ at fixed $\rho>0$. What remains is $f(1-f^2)=0$, and the branch that joins the bulk is $f=1$. Equation (2) then gives $Q=nK_1(\rho)$, with the amplitude fixed by $Q\simeq n/\rho$ near the axis. Thus $q\to n$ in this limit, and for $r\ll\lambda$ the flow is the unscreened $Q=n/\rho$.

In the variable $x=r/\xi=\kappa\rho$, equation (1) becomes

$$\frac{d^2f}{dx^2}+\frac1x\frac{df}{dx}-\frac{n^2}{x^2}f+f-f^3=0.$$

> **Predict.** The term $n^2f/x^2$ pushes $f$ below one. Will $f$ recover exponentially, or as a power of $x$?

For small $g$ the restoring term is $f-f^3\approx2g$, and it has to balance $n^2/x^2$, so the recovery is a power law. Insert $f=1+u/x^2+v/x^4+\dots$ and collect powers:

$$x^{-2}:\quad-n^2-2u=0,\qquad\qquad x^{-4}:\quad4u-n^2u-2v-3u^2=0.$$

These give $u=-n^2/2$ and $v=-n^2-n^4/8$. In the limit $\kappa\to\infty$ at fixed $r/\xi$, therefore,

$$f=1-\frac{n^2\xi^2}{2r^2}-\left(n^2+\frac{n^4}{8}\right)\frac{\xi^4}{r^4}-\dots\tag{5}$$

The ratio of the second correction to the first is $(2+n^2/4)\,\xi^2/r^2$. The form $f\approx1-n^2\xi^2/(2r^2)$ thus needs

$$\xi\sqrt{2+n^2/4}\ll r\ll\lambda.$$

## Problem 5. The decay rate of the deficit

For any $\kappa$, turn (1) into an integral equation for $g$ and find the rate at which $g$ decays.

**Solution.** Substitute $f=1-g$ and use $f(1-f^2)=2g-g^2(3-g)$. With no term dropped,

$$g''+\frac{g'}{\rho}-\nu^2g=-S,\qquad S=fQ^2+\kappa^2g^2(3-g),\qquad\nu=\sqrt2\,\kappa.\tag{6}$$

The source $S$ is positive. Without it the decaying solution would be $K_0(\nu\rho)=K_0(\sqrt2\,r/\xi)$.

> **Predict.** Both parts of $S$ are of second order in small quantities. May both be discarded at large $\rho$?

To decide, solve (6) by variation of parameters:

$$g=K_0(\nu\rho)\int_0^\rho I_0(\nu s)\,S(s)\,s\,ds+I_0(\nu\rho)\int_\rho^\infty K_0(\nu s)\,S(s)\,s\,ds.\tag{7}$$

On differentiating once, the terms from the limits cancel. On differentiating again, they leave $-S$ through the Wronskian of $I_0$ and $K_0$. Both integrals converge at the origin, because (3) keeps $sS$ bounded there. No homogeneous solution can be added, since $K_0$ is unbounded at the axis and $I_0$ at infinity.

Let $g$ decay as $e^{-\gamma\rho}$, apart from powers of $\rho$, with $\gamma>0$. By (4), $S$ decays at the smaller of the rates $2$ and $2\gamma$. The second term of (7) decays at the rate of $S$. The first decays at the rate $\nu$ if its integral converges at infinity, and at the rate of $S$ otherwise. Both terms are positive and cannot cancel, so $\gamma=\min(\nu,2,2\gamma)$. Since $\gamma<2\gamma$,

$$\gamma=\min(\nu,2).$$

The $g^2$ part of the source never sets the rate, but the $Q^2$ part does so when $\nu>2$. The two candidates are equal at $\sqrt2/\xi=2/\lambda$, which is $\kappa=\sqrt2$.

## Problem 6. The two tails

Find the leading form of $g$ as $\rho\to\infty$, with its power of $\rho$, on each side of $\kappa=\sqrt2$.

**Solution.** For $\kappa<\sqrt2$ the source decays faster than $e^{-\nu s}$. The first integral in (7) then tends to a finite positive number $p$, and the second term decays faster than the first. Hence

$$1-f\simeq p\,K_0\!\left(\frac{\sqrt2\,r}{\xi}\right)\propto\frac{e^{-\sqrt2\,r/\xi}}{\sqrt r},\qquad p=\int_0^\infty I_0(\nu s)\,S\,s\,ds.\tag{8}$$

> **Predict.** For $\kappa>\sqrt2$ the integral for $p$ diverges. Which values of $s$ now dominate (7), and will the amplitude of the tail still involve an integral over the core?

For $\kappa\ge\sqrt2$ the source at large $s$ is $S\simeq q^2K_1^2(s)\simeq\pi q^2e^{-2s}/(2s)$. Put $\delta=\nu-2$ and insert the large-argument Bessel functions. The first term of (7) becomes

$$g_1\simeq\frac{\pi q^2}{4\nu}\,\frac{e^{-\nu\rho}}{\sqrt\rho}\,J(\rho),\qquad J(\rho)=\int_0^\rho\frac{e^{\delta s}}{\sqrt s}\,ds.\tag{9}$$

Using the large-$s$ integrand down to the origin changes the integral by a bounded amount in the inner region. This does not affect the leading term, because $J$ grows without bound.

For $\delta>0$ the integral is dominated by its upper end, and $J\simeq e^{\delta\rho}/(\delta\sqrt\rho)$. The integrand in the second term of (7) falls as $e^{-(\nu+2)s}$, so that integral is dominated by its lower end. The two terms are

$$g_1\simeq\frac{\pi q^2}{4\nu(\nu-2)}\,\frac{e^{-2\rho}}{\rho},\qquad g_2\simeq\frac{\pi q^2}{4\nu(\nu+2)}\,\frac{e^{-2\rho}}{\rho}.$$

Their sum is $\pi q^2e^{-2\rho}/[2\rho(\nu^2-4)]$. With $\nu^2-4=2(\kappa^2-2)$, the tail for $\kappa>\sqrt2$ is

$$1-f\simeq\frac{q^2K_1^2(r/\lambda)}{2(\kappa^2-2)}\propto\frac{e^{-2r/\lambda}}{r}.\tag{10}$$

Both contributions come from $s$ near $\rho$. The deficit follows the local square of the flow, and its amplitude is fixed by $\kappa$ and the amplitude $q$ of the field.

For $\kappa\gg1$, where $q\to n$, equation (10) becomes $g=n^2K_1^2(\rho)/(2\kappa^2)$. This is the balance $\nu^2g=Q^2$ in (6), which holds at any fixed $\rho>0$ as $\kappa\to\infty$. For $\rho\ll1$ it reduces to $n^2\xi^2/(2r^2)$, so the power law in (5) and the tail (10) are two limits of one expression.

## Problem 7. The threshold

Find the tail at $\kappa=\sqrt2$, and the distance beyond which (8) and (10) apply when $\kappa$ is near that value.

**Solution.**

> **Predict.** The coefficient in (10) diverges at the threshold, although $g$ stays below one. What happens to the power of $\rho$ in front of the exponential?

At $\delta=0$ the integral in (9) is $J=2\sqrt\rho$, which cancels the factor $1/\sqrt\rho$. The term $g_2$ is smaller by a factor of order $1/\rho$. With $\nu=2$,

$$1-f\simeq\frac{\pi q^2}{4}\,e^{-2r/\lambda}\qquad(\kappa=\sqrt2).\tag{11}$$

To check this, let $D=d^2/d\rho^2+\rho^{-1}d/d\rho-4$. The derivative rules give $(\rho K_0K_1)'=-\rho(K_0^2+K_1^2)$, and from this

$$D(K_0^2)=2K_1^2-2K_0^2,\qquad D(\rho K_0K_1)=-2K_0^2.$$

The decaying solutions of $Dg=-q^2K_1^2$ are therefore

$$g=\frac{q^2}{2}\left[\rho K_0(\rho)K_1(\rho)-K_0^2(\rho)\right]+C\,K_0(2\rho),$$

with $C$ a constant. The first term reproduces (11), and the term with $C$ is smaller by a factor of order $\rho^{-1/2}$.

Near the threshold, substitute $s=\rho t^2$ in (9):

$$J=2\sqrt\rho\int_0^1e^{\delta\rho\,t^2}\,dt.$$

The detuning enters this integral through the product $\delta\rho$. For $1\ll\rho\ll1/|\delta|$ we have $J\approx2\sqrt\rho$ and $e^{-\nu\rho}\approx e^{-2\rho}$, so (11) is the leading form for either sign of $\delta$. For $|\delta|\rho\gg1$, $J$ saturates at $\sqrt{\pi/|\delta|}$ if $\delta<0$, which gives the form (8), and grows exponentially if $\delta>0$, which gives (10). Besides $r\gg\lambda$, those two laws thus need

$$r\gg r_\times=\frac{\lambda}{|\sqrt2\,\kappa-2|}.\tag{12}$$

As the coefficient in (10) diverges, the range in which (10) applies moves out to infinity.

## Problem 8. A check on the nonlinear equations

At $\kappa=1/\sqrt2$, the boundary between type I and type II, consider the Bogomolny equations

$$f'=Qf,\qquad b=\tfrac12(1-f^2).$$

Show that they imply (1) and (2), and compare a vortex that obeys them with (3) and (8).

**Solution.** Differentiating the first equation and using $Q'+Q/\rho=-b$ gives

$$f''+\frac{f'}{\rho}=Q^2f-bf=Q^2f-\tfrac12f(1-f^2),$$

which is (1) with $\kappa^2=1/2$. Differentiating the second gives $b'=-ff'=-f^2Q$, which is (2).

> **Predict.** Here $\nu=1$, so the field and the deficit have the same decay length. Does this coincidence change the form of the tail?

Far out, $b=g-g^2/2\simeq g$, and (4) gives $g\simeq qK_0(\rho)$. This is (8) with $p=q$, so the form is unchanged. Both parts of the source $S$ in (6) decay here as $e^{-2\rho}$, apart from powers of $\rho$, so the integral for $p$ converges.

On the axis $f=0$, so $b_0=1/2$. Then $f'/f=n/\rho-\rho/4+\dots$, which integrates to $f=a\rho^n(1-\rho^2/8+\dots)$. Equation (3) agrees, since $(1/2+n/2)/[4(n+1)]=1/8$ for every $n$.

## Problem 9. A model Pb–In alloy tuned through the threshold

Represent a lead–indium alloy at a fixed temperature by the following model. An indium fraction $c$ multiplies $m^*$ by $1+c/c_0$ and leaves $\alpha$ and $\beta$ unchanged. The assumed parameters are $c_0$ = 2 at.% and the host lengths $\lambda_h$ = 100 nm and $\xi_h$ = 250 nm. All numbers below belong to this model and are not measured properties of Pb–In.

For a vortex with $n=1$, find the composition at which the tail changes form, the decay length $L=\lambda/\gamma$ of $1-f$ as a function of $c$, and the ranges in which the asymptotic laws apply.

**Solution.** The definitions of the two lengths give

$$\lambda=\lambda_h\sqrt{1+c/c_0},\qquad\xi=\frac{\xi_h}{\sqrt{1+c/c_0}},\qquad\kappa=\kappa_h\left(1+\frac{c}{c_0}\right),$$

with $\kappa_h=\lambda_h/\xi_h$ = 0.400. A given $\kappa$ is reached at $c=c_0(\kappa/\kappa_h-1)$. The model becomes type II at 1.54 at.% and reaches $\kappa=\sqrt2$ at $c_*$ = 5.07 at.%. The tail thus changes form inside the type II range.

> **Predict.** Adding indium shortens $\xi$ steadily. Does the tail of $1-f$ keep getting shorter too?

By Problem 5,

$$L=\max\left(\frac{\xi}{\sqrt2},\frac{\lambda}{2}\right).$$

Below $c_*$ the first length is the larger, and it falls with $c$. Above $c_*$ the second is the larger, and it rises. Their product $\lambda_h\xi_h/(2\sqrt2)$ is independent of $c$, so $L$ has a minimum, with a corner, where they cross:

$$L_{\min}=\frac{\sqrt{\lambda_h\xi_h}}{2^{3/4}}.$$

Its value is 94.0 nm. Four compositions give:

| $c$ (at.%) | $\kappa$ | $\xi/\sqrt2$ (nm) | $\lambda/2$ (nm) | $L$ (nm) | $r_\times/\lambda$ | Far tail |
|---|---|---|---|---|---|---|
| 2 | 0.800 | 125 | 70.7 | 125 | 1.15 | (8) |
| 5 | 1.40 | 94.5 | 93.5 | 94.5 | 49.7 | (8) |
| 8 | 2 | 79.1 | 112 | 112 | 1.21 | (10) |
| 18 | 4 | 55.9 | 158 | 158 | 0.273 | (10) |

At 18 at.%, discarding the source $Q^2$ would underestimate the decay length by the factor $\kappa/\sqrt2$ = 2.83.

> **Predict.** The second row lies just below the threshold. How far has its tail decayed before (8) takes over?

By (12), the law (8) needs $r$ well beyond 49.7 penetration depths. At $r=r_\times$ the factor $e^{-2r/\lambda}$ has already fallen to 6.1 × 10⁻⁴⁴. Throughout $\lambda\ll r\ll r_\times$ the leading form for this composition is the threshold law (11).

The power law of Problem 4 needs $3\xi/2\ll r\ll\lambda$ for $n=1$. The ratio of the upper end to the lower is $2\kappa/3$. At $c_*$ this is 0.943, less than one, so no such window exists at the threshold. At 18 at.% the ratio is 2.67, still less than three.

At every composition the core has $f\propto r$. The far tail of $1-f$ in the model alloy is proportional to $r^{-1/2}e^{-\sqrt2\,r/\xi}$ below 5.07 at.% indium, to $e^{-2r/\lambda}$ at that composition, and to $r^{-1}e^{-2r/\lambda}$ above it.